# Reactor residence-time mean and variance from inlet and outlet tracer pulses: a program that tests the result

```python
"""
Result under test: for a linear, time-invariant reactor,
    mean_E = mean_out - mean_in,   var_E = var_out - var_in,
where mean and var are the normalized first and second cumulants in time
of the inlet and outlet tracer records, and E is the normalized impulse
response (the residence-time distribution when no tracer is lost).
Synthetic records come from a finite-volume solution of advection and
axial dispersion in a channel with closed ends. Reference cumulants come
from a separate step response and from the analytic dispersion result.
Internal units: cm, s; signals are tracer mole fractions.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.signal import lfilter

# Channel and gas: rough typical values for a cross-flow deposition reactor
length, width, height = 40.0, 25.0, 1.0          # cm
pressure_torr, temperature = 1.0, 473.0          # Torr, K
flow_sccm = 300.0                                # at 273.15 K and 1 atm
diff_ref, temp_ref = 0.20, 298.0                 # cm2/s at 1 atm, K
viscosity = 2.5e-5                               # Pa s, hot nitrogen
feed_diameter, exhaust_diameter = 1.0, 2.5       # cm
pressure = pressure_torr * const.torr            # Pa
volume = length * width * height
flow = (flow_sccm / 60 * const.atm / pressure
        * temperature / const.zero_Celsius)      # cm3/s at reactor conditions
speed = flow / (width * height)
diffusivity = (diff_ref * const.atm / pressure
               * (temperature / temp_ref) ** 1.75)
tau = volume / flow
peclet = speed * length / diffusivity

# Time grid and inlet pulse
dt, window = 0.5e-3, 0.8
t = np.arange(int(round(window / dt)) + 1) * dt
valve_time, line_time, tracer_ratio = 0.050, 0.020, 0.02
pulse = np.where(t < valve_time, 1 - np.exp(-t / line_time),
                 (1 - np.exp(-valve_time / line_time))
                 * np.exp(-(t - valve_time) / line_time))


def weights(n):
    """Trapezoidal weights for n samples."""
    w = np.full(n, dt)
    w[0] = w[-1] = dt / 2
    return w


def cumulants(signal):
    """Area, normalized mean and variance along the last axis."""
    n = signal.shape[-1]
    w, time = weights(n), t[:n]
    area = signal @ w
    mean = signal @ (w * time) / area
    return area, mean, signal @ (w * time**2) / area - mean**2


def march(x_in, cells=200, flow_factor=None, loss=0.0, capacity=None):
    """Outlet mole fraction by Crank-Nicolson finite volumes.
    flow_factor: total flow over carrier flow; loss: wall rate in 1/s;
    capacity: wall sites per gas molecule (None means never saturating)."""
    dx = length / cells
    a, d = speed / dx, diffusivity / dx**2
    if flow_factor is None:
        flow_factor = np.ones_like(t)
    diag_adv = np.zeros(cells)
    diag_adv[0] = diag_adv[-1] = -a / 2
    diag_dif = np.full(cells, -2 * d)
    diag_dif[0] = diag_dif[-1] = -d
    c, covered = np.zeros(cells), np.zeros(cells)
    band = np.zeros((3, cells))
    out = np.zeros_like(t)
    for n in range(len(t) - 1):
        phi = (flow_factor[n] + flow_factor[n + 1]) / 2
        sink = loss * (1 - covered)
        diag = phi * diag_adv + diag_dif - sink
        lower, upper = phi * a / 2 + d, -phi * a / 2 + d
        rate = diag * c
        rate[1:] += lower * c[:-1]
        rate[:-1] += upper * c[1:]
        rhs = c + dt / 2 * rate
        rhs[0] += dt * phi * a * (x_in[n] + x_in[n + 1]) / 2
        band[0, 1:] = -dt / 2 * upper
        band[1] = 1 - dt / 2 * diag
        band[2, :-1] = -dt / 2 * lower
        new = solve_banded((1, 1), band, rhs)
        if capacity is not None:
            covered = covered + dt * sink * (c + new) / 2 / capacity
        c = new
        out[n + 1] = c[-1]
    return out


def subtract(inlet, outlet):
    """Recovered mean and variance from two records."""
    _, m_in, v_in = cumulants(inlet)
    _, m_out, v_out = cumulants(outlet)
    return m_out - m_in, v_out - v_in


def dispersion_variance(pe):
    """Variance over tau squared for closed ends."""
    return 2 / pe - 2 * (1 - np.exp(-pe)) / pe**2


# Recovery from the pulse, and independent references
x_in = tracer_ratio * pulse
x_out = march(x_in)
area_in, mean_in, var_in = cumulants(x_in)
area_out, mean_out, var_out = cumulants(x_out)
mean_rec, var_rec = subtract(x_in, x_out)
step = march(np.ones_like(t))
w_full = weights(len(t))
mean_step = np.sum(w_full * (1 - step))
var_step = 2 * np.sum(w_full * t * (1 - step)) - mean_step**2
var_theory = tau**2 * dispersion_variance(peclet)
assert abs(mean_in / (valve_time / 2 + line_time) - 1) < 1e-3
assert abs(var_in / (valve_time**2 / 12 + line_time**2) - 1) < 1e-3
assert abs(area_out / area_in - 1) < 1e-6
assert abs(mean_rec / mean_step - 1) < 1e-4
assert abs(var_rec / var_step - 1) < 1e-3
assert abs(mean_rec / tau - 1) < 1e-4
assert abs(var_rec / var_theory - 1) < 2e-3
pe_rec = brentq(lambda p: dispersion_variance(p) - var_rec / mean_rec**2,
                1.0, 1000.0)
assert abs(pe_rec / peclet - 1) < 5e-3
var_coarse = subtract(x_in, march(x_in, cells=100))[1]
assert abs(var_coarse / var_rec - 1) < 5e-3

# Uniform linear loss: compare with the exponentially weighted distribution
loss_rate = 20.0
lossy_out = march(x_in, loss=loss_rate)
mean_loss, var_loss = subtract(x_in, lossy_out)
recovery = cumulants(lossy_out)[0] / area_in
survivors = np.gradient(step, dt) * np.exp(-loss_rate * t)
area_s, mean_s, var_s = cumulants(survivors)
assert abs(recovery / area_s - 1) < 1e-3
assert abs(mean_loss / mean_s - 1) < 1e-3
assert abs(var_loss / var_s - 1) < 3e-3
assert mean_loss < tau

# Saturating wall: the premise of linearity fails
site_density = 4e14                              # sites per cm2, rough
gas_density = pressure / (const.k * temperature) * 1e-6
capacity = site_density * 2 / height / gas_density
strong_ratio = 0.20
strong_in = strong_ratio * pulse
mean_sat, var_sat = subtract(
    strong_in, march(strong_in, loss=loss_rate, capacity=capacity))
assert abs(mean_sat - mean_loss) > 0.02 * tau


# Gauge response: first-order lag applied to the records
def gauge(signal, lag):
    den = 2 * lag + dt
    return lfilter([dt / den, dt / den], [1, (dt - 2 * lag) / den], signal)


lag_in, lag_out = 0.010, 0.020
mean_same, var_same = subtract(gauge(x_in, lag_in), gauge(x_out, lag_in))
mean_diff, var_diff = subtract(gauge(x_in, lag_in), gauge(x_out, lag_out))
assert abs(mean_same / mean_rec - 1) < 1e-4
assert abs(var_same / var_rec - 1) < 1e-3
assert abs((mean_diff - mean_rec) / (lag_out - lag_in) - 1) < 1e-3
assert abs((var_diff - var_rec) / (lag_out**2 - lag_in**2) - 1) < 5e-3

# Small baseline offset left in the outlet record
error_fraction = 1e-3
offset = error_fraction * x_out.max()
mean_off, var_off = subtract(x_in, x_out + offset)
shift_mean = offset * window * (window / 2 - mean_out) / area_out
shift_var = offset / area_out * (
    ((window - mean_out)**3 + mean_out**3) / 3 - var_out * window)
# Tolerance covers terms of second order in the offset
assert abs((mean_off - mean_rec) / shift_mean - 1) < 0.03
assert abs((var_off - var_rec) / shift_var - 1) < 0.03

# White noise of the same size in both records
noise = offset
noise_mean2 = noise_var2 = 0.0
for area, mean, var in ((area_in, mean_in, var_in),
                        (area_out, mean_out, var_out)):
    noise_mean2 += np.sum((noise * w_full * (t - mean) / area)**2)
    noise_var2 += np.sum((noise * w_full * ((t - mean)**2 - var) / area)**2)
noise_mean, noise_var = np.sqrt(noise_mean2), np.sqrt(noise_var2)
rng = np.random.default_rng(7)
draws = 3000
sample_mean, sample_var = subtract(
    x_in + noise * rng.standard_normal((draws, len(t))),
    x_out + noise * rng.standard_normal((draws, len(t))))
# Sampling error of a standard deviation from 3000 draws is about 1.3 %
assert abs(sample_mean.std() / noise_mean - 1) < 0.07
assert abs(sample_var.std() / noise_var - 1) < 0.07

# Outlet record cut too early
cut_time = 0.30
n_cut = int(round(cut_time / dt)) + 1
mean_cut, var_cut = subtract(x_in, x_out[:n_cut])
assert mean_cut < mean_rec and var_cut < var_rec


# Tracer flow adds to carrier flow at constant pressure
def added_flow_bias(ratio):
    extra = ratio * pulse
    fraction = extra / (1 + extra)
    result = march(fraction, flow_factor=1 + extra)
    mean, var = subtract(fraction, result)
    return mean - mean_rec, var - var_rec


flow_bias_mean, flow_bias_var = added_flow_bias(tracer_ratio)
half_bias_mean, _ = added_flow_bias(tracer_ratio / 2)
assert flow_bias_mean < 0 and abs(flow_bias_mean) < 0.02 * tau
assert abs(flow_bias_mean / half_bias_mean - 2) < 0.15

# Sizes of effects left out of the one-dimensional model
drop = 12 * viscosity * (speed / 100) * (length / 100) / (height / 100)**2
taylor = (speed * height / diffusivity)**2 / 210
molecule_mass = 28.0e-3 / const.N_A
free_path = (viscosity / pressure
             * np.sqrt(np.pi * const.k * temperature / (2 * molecule_mass)))
knudsen = free_path / (height / 100)
back_feed = diffusivity / (flow / (np.pi * feed_diameter**2 / 4))
back_exhaust = diffusivity / (flow / (np.pi * exhaust_diameter**2 / 4))
lane_spread = 0.05
lane_speed = np.array([1 - lane_spread, 1 + lane_spread])
lane_share = lane_speed / lane_speed.sum()
lane_tau = tau / lane_speed
lane_mean = lane_share @ lane_tau
lane_var = lane_share @ (lane_tau - lane_mean)**2
assert abs(lane_mean / tau - 1) < 1e-12

ms, ms2 = 1e3, 1e6
print(f"Channel L, W, H: {length:.0f}, {width:.0f}, {height:.0f} cm")
print(f"Pressure, temperature: {pressure_torr:.1f} Torr, {temperature:.0f} K")
print(f"Carrier flow: {flow_sccm:.0f} sccm = {flow:.0f} cm3/s")
print(f"Reference diffusivity (1 atm, {temp_ref:.0f} K): {diff_ref:.2f} cm2/s")
print(f"Gas speed: {speed:.1f} cm/s; diffusivity: {diffusivity:.1f} cm2/s")
print(f"Valve, line times: {valve_time*ms:.0f}, {line_time*ms:.0f} ms")
print(f"Tracer/carrier flow while valve open: {tracer_ratio*100:.1f} %")
print(f"Time step, record length: {dt*ms:.1f}, {window*ms:.0f} ms")
print(f"Inlet mean, variance: {mean_in*ms:.2f} ms, {var_in*ms2:.1f} ms2")
print(f"Outlet mean, variance: {mean_out*ms:.2f} ms, {var_out*ms2:.1f} ms2")
print(f"Outlet/inlet area: {area_out/area_in:.6f}")
print(f"Recovered mean: {mean_rec*ms:.2f} ms")
print(f"Recovered variance: {var_rec*ms2:.1f} ms2")
print(f"Recovered standard deviation: {np.sqrt(var_rec)*ms:.2f} ms")
print(f"Step mean, variance: {mean_step*ms:.2f} ms, {var_step*ms2:.1f} ms2")
print(f"V/Q: {tau*ms:.2f} ms")
print(f"Dispersion-formula variance: {var_theory*ms2:.1f} ms2")
print(f"Peclet number, input and recovered: {peclet:.2f}, {pe_rec:.2f}")
print(f"Variance shift, 100 vs 200 cells: {(var_coarse-var_rec)*ms2:.3f} ms2")
print(f"Linear wall loss rate: {loss_rate:.0f} 1/s")
print(f"Linear loss, surviving fraction: {recovery:.4f}")
print(f"Linear loss, mean: {mean_loss*ms:.2f} ms; var: {var_loss*ms2:.1f} ms2")
print(f"Wall sites: {site_density*1e-14:.1f} per nm2")
print(f"Wall sites per gas molecule: {capacity:.4f}")
print(f"Saturating case, precursor/carrier flow: {strong_ratio*100:.0f} %")
print(f"Saturating case, apparent mean: {mean_sat*ms:.2f} ms")
print(f"Saturating case, apparent variance: {var_sat*ms2:.1f} ms2")
print(f"Gauge lags in, out: {lag_in*ms:.0f}, {lag_out*ms:.0f} ms")
print(f"Gauge mismatch, mean shift: {(mean_diff-mean_rec)*ms:.2f} ms")
print(f"Gauge mismatch, variance shift: {(var_diff-var_rec)*ms2:.1f} ms2")
print(f"Offset and noise / outlet peak: {error_fraction*100:.2f} %")
print(f"Offset, mean shift: {(mean_off-mean_rec)*ms:.2f} ms")
print(f"Offset, first-order mean shift: {shift_mean*ms:.2f} ms")
print(f"Offset, variance shift: {(var_off-var_rec)*ms2:.1f} ms2")
print(f"Offset, first-order variance shift: {shift_var*ms2:.1f} ms2")
print(f"Noise error of mean, formula: {noise_mean*ms:.3f} ms")
print(f"Noise error of mean, sampled: {sample_mean.std()*ms:.3f} ms")
print(f"Noise error of variance, formula: {noise_var*ms2:.1f} ms2")
print(f"Noise error of variance, sampled: {sample_var.std()*ms2:.1f} ms2")
print(f"Outlet cut time: {cut_time*ms:.0f} ms")
print(f"Cut, mean shift: {(mean_cut-mean_rec)*ms:.2f} ms")
print(f"Cut, variance shift: {(var_cut-var_rec)*ms2:.1f} ms2")
print(f"Added tracer flow, mean shift: {flow_bias_mean*ms:.3f} ms")
print(f"Same at half the tracer flow: {half_bias_mean*ms:.3f} ms")
print(f"Added tracer flow, variance shift: {flow_bias_var*ms2:.2f} ms2")
print(f"Viscosity: {viscosity:.1e} Pa s")
print(f"Pressure drop: {drop/const.torr:.4f} Torr")
print(f"Hold-up excess from pressure drop: {50*drop/pressure:.2f} %")
print(f"Taylor increase of dispersion: {taylor*100:.2f} %")
print(f"Knudsen number on height: {knudsen:.4f}")
print(f"Port diameters: {feed_diameter:.1f}, {exhaust_diameter:.1f} cm")
print(f"Back-diffusion lengths: {back_feed:.3f}, {back_exhaust:.3f} cm")
print(f"Height squared / diffusivity: {height**2/diffusivity*ms:.2f} ms")
print(f"Width squared / diffusivity: {width**2/diffusivity*ms:.0f} ms")
print(f"Two unmixed lanes, speed spread: +/-{lane_spread*100:.0f} %")
print(f"Variance between those lanes: {lane_var*ms2:.1f} ms2")
print("all assertions hold")
```

Running it gives:

```
Channel L, W, H: 40, 25, 1 cm
Pressure, temperature: 1.0 Torr, 473 K
Carrier flow: 300 sccm = 6580 cm3/s
Reference diffusivity (1 atm, 298 K): 0.20 cm2/s
Gas speed: 263.2 cm/s; diffusivity: 341.2 cm2/s
Valve, line times: 50, 20 ms
Tracer/carrier flow while valve open: 2.0 %
Time step, record length: 0.5, 800 ms
Inlet mean, variance: 45.00 ms, 608.3 ms2
Outlet mean, variance: 196.97 ms, 2056.8 ms2
Outlet/inlet area: 1.000000
Recovered mean: 151.97 ms
Recovered variance: 1448.5 ms2
Recovered standard deviation: 38.06 ms
Step mean, variance: 151.97 ms, 1448.4 ms2
V/Q: 151.97 ms
Dispersion-formula variance: 1448.3 ms2
Peclet number, input and recovered: 30.86, 30.85
Variance shift, 100 vs 200 cells: 0.866 ms2
Linear wall loss rate: 20 1/s
Linear loss, surviving fraction: 0.0612
Linear loss, mean: 129.29 ms; var: 893.9 ms2
Wall sites: 4.0 per nm2
Wall sites per gas molecule: 0.0392
Saturating case, precursor/carrier flow: 20 %
Saturating case, apparent mean: 167.96 ms
Saturating case, apparent variance: 1517.7 ms2
Gauge lags in, out: 10, 20 ms
Gauge mismatch, mean shift: 10.00 ms
Gauge mismatch, variance shift: 300.0 ms2
Offset and noise / outlet peak: 0.10 %
Offset, mean shift: 1.49 ms
Offset, first-order mean shift: 1.51 ms
Offset, variance shift: 678.8 ms2
Offset, first-order variance shift: 686.1 ms2
Noise error of mean, formula: 0.097 ms
Noise error of mean, sampled: 0.095 ms
Noise error of variance, formula: 52.7 ms2
Noise error of variance, sampled: 52.1 ms2
Outlet cut time: 300 ms
Cut, mean shift: -3.11 ms
Cut, variance shift: -377.3 ms2
Added tracer flow, mean shift: -0.495 ms
Same at half the tracer flow: -0.247 ms
Added tracer flow, variance shift: 5.09 ms2
Viscosity: 2.5e-05 Pa s
Pressure drop: 0.0237 Torr
Hold-up excess from pressure drop: 1.18 %
Taylor increase of dispersion: 0.28 %
Knudsen number on height: 0.0088
Port diameters: 1.0, 2.5 cm
Back-diffusion lengths: 0.041, 0.255 cm
Height squared / diffusivity: 2.93 ms
Width squared / diffusivity: 1832 ms
Two unmixed lanes, speed spread: +/-5 %
Variance between those lanes: 57.9 ms2
all assertions hold
```
